# Growth rate of Ga2O3 in molecular-beam epitaxy with suboxide loss: verification in Python

```python
# RESULT UNDER TEST
# Steady growth of Ga2O3 from atomic fluxes G (gallium) and O (active oxygen),
# when gallium leaves only as Ga2O and oxygen leaves only in Ga2O:
#     R = (2 O - G)/4   net Ga2O3 formula units added per area and time
#     D = (3 G - 2 O)/4 Ga2O molecules desorbed per area and time
# with growth for 2 O/3 <= G <= 2 O.
# Independent road: time integration of a surface rate-equation model; R is
# read from the increase of the film, not from the atom balances.
# Amounts are per nm^2, times in s. The model's rate constants are chosen
# numbers that serve the test; they are not data for the material.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import linprog


def simulate(G, O, ga2o_des=1.0, etch=0.1, ga_des=1e-5, o_des=1e-3,
             film0=1e4):
    """Return film growth rate, Ga2O desorption, Ga loss and O loss."""
    k_sub = 1e4    # 2 Ga + O -> Ga2O, nm^2/s
    k_oxide = 1e4  # Ga2O + 2 O -> Ga2O3, nm^2/s

    def change(t, y):
        ga, ox, sub, film = y
        v_sub = k_sub * ga * ox
        v_oxide = k_oxide * sub * ox
        # 4 Ga + Ga2O3 -> 3 Ga2O, which stops when no film is left
        v_etch = etch * ga * film / (film + 0.1)
        return [G - 2 * v_sub - 4 * v_etch - ga_des * ga,
                O - v_sub - 2 * v_oxide - o_des * ox,
                v_sub + 3 * v_etch - v_oxide - ga2o_des * sub,
                v_oxide - v_etch]

    times = [1e4, 2e4]
    sol = solve_ivp(change, (0, times[1]), [0, 0, 0, film0],
                    method="LSODA", t_eval=times, rtol=1e-7, atol=1e-10)
    assert sol.success
    ga, ox, sub, film = sol.y
    growth = (film[1] - film[0]) / (times[1] - times[0])
    return growth, ga2o_des * sub[1], ga_des * ga[1], o_des * ox[1]


def rate_formula(G, O):
    return (2 * O - G) / 4


def desorption_formula(G, O):
    return (3 * G - 2 * O) / 4


# ---------- inputs of the example (round, rough typical values) ----------
O_flux = 3.0            # nm^-2 s^-1
T_sub = 973.0           # K
units_per_nm3 = 19.0    # Ga2O3 formula units per nm^3
to_nm_min = 60 / units_per_nm3
print(f"active O flux = {O_flux:.1f} /nm^2/s")
print(f"substrate temperature = {T_sub:.0f} K")
print(f"film density = {units_per_nm3:.0f} formula units/nm^3")

# ---------- allowed range of G from element counts alone ----------
# unknowns: R, D, G, all non-negative; rows: Ga balance, O balance
balance = [[2, 2, -1], [3, 1, 0]]
low = linprog([0, 0, 1], A_eq=balance, b_eq=[0, O_flux])
high = linprog([0, 0, -1], A_eq=balance, b_eq=[0, O_flux])
assert low.success and high.success
G_low, G_high = low.x[2], high.x[2]
assert abs(G_low - 2 * O_flux / 3) < 1e-7
assert abs(G_high - 2 * O_flux) < 1e-7
print(f"lowest G of the branch = {G_low:.3f} /nm^2/s")
print(f"highest G with growth = {G_high:.3f} /nm^2/s")

# ---------- growth, its end, and etching on an existing film ----------
# Tolerance 2e-3: the model keeps small Ga and O losses, so that its
# stationary state exists on both sides of the limits.
print("Table: fluxes and R, D in /nm^2/s; growth in nm/min")
print("G | R formula | R model | D model | growth")
for G in [1.0, 2.0, 3.0, 4.0, 5.0, 6.0, 7.0]:
    R_sim, D_sim, _, _ = simulate(G, O_flux)
    if G < G_low - 1e-6:
        R_expected, D_expected = G / 2, 0.0
    else:
        R_expected = rate_formula(G, O_flux)
        D_expected = desorption_formula(G, O_flux)
    assert abs(R_sim - R_expected) < 2e-3, (G, R_sim)
    assert abs(D_sim - D_expected) < 2e-3, (G, D_sim)
    print(f"{G:.0f} | {R_expected:.3f} | {R_sim:.4f} | "
          f"{abs(D_sim):.4f} | {R_expected * to_nm_min:.2f}")

# ---------- the rate constants drop out ----------
largest_gap = 0.0
for G in [3.0, 4.0, 5.0]:
    for ga2o_des in [0.3, 3.0]:
        for etch in [0.0, 0.1]:
            R_sim = simulate(G, O_flux, ga2o_des=ga2o_des, etch=etch)[0]
            largest_gap = max(largest_gap,
                              abs(R_sim - rate_formula(G, O_flux)))
assert largest_gap < 2e-3
print(f"largest gap, 12 other model runs = {largest_gap:.1e} /nm^2/s")

# ---------- pure gallium on a film: etching ----------
R_etch = simulate(2.0, 0.0, film0=2e4)[0]
assert abs(R_etch - rate_formula(2.0, 0.0)) < 2e-3
print(f"R model at G = 2, O = 0, on film = {R_etch:.4f} /nm^2/s")

# ---------- bare substrate beyond the end of growth ----------
R_bare, D_bare, ga_bare, _ = simulate(7.0, O_flux, ga_des=0.01, film0=0.0)
assert abs(R_bare) < 1e-3
assert abs(D_bare - O_flux) < 1e-2
assert abs(ga_bare - (7.0 - 2 * O_flux)) < 1e-2
print(f"bare substrate, G = 7: |R| = {abs(R_bare):.4f} /nm^2/s")
print(f"bare substrate, G = 7: Ga atoms lost = {ga_bare:.3f} /nm^2/s")

# ---------- excess leaves as atoms instead of Ga2O: plateau ----------
R_flat = [simulate(G, O_flux, ga2o_des=0.0, etch=0.0, ga_des=0.1)[0]
          for G in (4.0, 6.0)]
assert max(abs(r - O_flux / 3) for r in R_flat) < 2e-3
print(f"no Ga2O loss, G = 4: R model = {R_flat[0]:.4f} /nm^2/s")
print(f"no Ga2O loss, G = 6: R model = {R_flat[1]:.4f} /nm^2/s")

# ---------- large extra losses of Ga atoms and of oxygen ----------
R_loss, _, ga_loss, o_loss = simulate(4.0, O_flux, ga_des=0.05, o_des=5e3)
R_corrected = rate_formula(4.0, O_flux) + ga_loss / 4 - o_loss / 2
assert ga_loss > 0.02 and o_loss > 0.02
assert abs(R_loss - R_corrected) < 1e-4
assert abs(R_loss - rate_formula(4.0, O_flux)) > 1e-2
print("Model with extra losses, G = 4, all in /nm^2/s:")
print(f"  Ga atoms lost = {ga_loss:.4f}, O atoms lost = {o_loss:.4f}")
print(f"  R model = {R_loss:.4f}, R corrected = {R_corrected:.4f}")

# ---------- main example and its neglected effects ----------
G_flux = 3.0
R = rate_formula(G_flux, O_flux)
D = desorption_formula(G_flux, O_flux)
growth = R * to_nm_min
print(f"Main example: G = {G_flux:.1f} /nm^2/s")
print(f"R = {R:.3f} /nm^2/s, D = {D:.3f} /nm^2/s")
print(f"growth rate = {growth:.2f} nm/min = {growth / 6:.3f} angstrom/s")
print(f"share of Ga built into film = {100 * 2 * R / G_flux:.0f} %")
print(f"share of O built into film = {100 * 3 * R / O_flux:.0f} %")

# relative response to flux errors, by finite differences of model runs
step = 0.05
sens_G = (simulate(G_flux * (1 + step), O_flux)[0]
          - simulate(G_flux * (1 - step), O_flux)[0]) / (2 * step * R)
sens_O = (simulate(G_flux, O_flux * (1 + step))[0]
          - simulate(G_flux, O_flux * (1 - step))[0]) / (2 * step * R)
assert abs(sens_G + G_flux / (2 * O_flux - G_flux)) < 1e-2
assert abs(sens_O - 2 * O_flux / (2 * O_flux - G_flux)) < 1e-2
print(f"change of R per 1 % more G = {sens_G:.2f} %")
print(f"change of R per 1 % more O = {sens_O:.2f} %")

# evaporation of Ga atoms at an assumed pressure; this is no upper bound,
# since liquid gallium at T_sub has a higher one, about 1e-6 to 2e-6 Torr
p_torr = 3e-7           # assumed Ga pressure, below that of liquid Ga at T_sub
mass_ga = 69.72 * const.atomic_mass
evap = (p_torr * const.torr
        / np.sqrt(2 * np.pi * mass_ga * const.k * T_sub)) * 1e-18
print(f"assumed Ga pressure = {p_torr:.0e} Torr")
print(f"Ga atom loss at this pressure = {evap:.2f} /nm^2/s")
print(f"effect of this loss on R = +{100 * evap / 4 / R:.0f} %")

# assumed loss of active oxygen
lost_share = 0.10
o_effect = -lost_share * O_flux / 2 / R
print(f"assumed loss of active O = {100 * lost_share:.0f} %")
print(f"its effect on R = {100 * o_effect:.0f} %")

# film thickness at growth temperature against room temperature
expansion = 7e-6        # rough mean linear expansion, 1/K
contraction = 3 * expansion * (T_sub - 300)
print(f"rough linear expansion = {expansion:.0e} /K")
print(f"volume contraction to 300 K = {100 * contraction:.1f} %")

# largest desorption barrier that keeps Ga2O below one molecule per nm^2
attempt = 1e13          # s^-1, assumed
coverage_limit = 1.0    # nm^-2
kT = const.k * T_sub / const.e
barrier = kT * np.log(attempt * coverage_limit / D)
print(f"kT = {kT:.4f} eV, assumed attempt rate = {attempt:.0e} /s")
print(f"largest Ga2O desorption barrier = {barrier:.2f} eV")

print("all good")
```

Output:

```
active O flux = 3.0 /nm^2/s
substrate temperature = 973 K
film density = 19 formula units/nm^3
lowest G of the branch = 2.000 /nm^2/s
highest G with growth = 6.000 /nm^2/s
Table: fluxes and R, D in /nm^2/s; growth in nm/min
G | R formula | R model | D model | growth
1 | 0.500 | 0.5000 | 0.0000 | 1.58
2 | 1.000 | 0.9998 | 0.0002 | 3.16
3 | 0.750 | 0.7500 | 0.7500 | 2.37
4 | 0.500 | 0.5000 | 1.5000 | 1.58
5 | 0.250 | 0.2500 | 2.2500 | 0.79
6 | 0.000 | 0.0000 | 2.9999 | 0.00
7 | -0.250 | -0.2500 | 3.7499 | -0.79
largest gap, 12 other model runs = 1.9e-04 /nm^2/s
R model at G = 2, O = 0, on film = -0.5000 /nm^2/s
bare substrate, G = 7: |R| = 0.0000 /nm^2/s
bare substrate, G = 7: Ga atoms lost = 1.000 /nm^2/s
no Ga2O loss, G = 4: R model = 1.0000 /nm^2/s
no Ga2O loss, G = 6: R model = 1.0000 /nm^2/s
Model with extra losses, G = 4, all in /nm^2/s:
  Ga atoms lost = 0.1442, O atoms lost = 0.2343
  R model = 0.4189, R corrected = 0.4189
Main example: G = 3.0 /nm^2/s
R = 0.750 /nm^2/s, D = 0.750 /nm^2/s
growth rate = 2.37 nm/min = 0.395 angstrom/s
share of Ga built into film = 50 %
share of O built into film = 75 %
change of R per 1 % more G = -1.00 %
change of R per 1 % more O = 2.00 %
assumed Ga pressure = 3e-07 Torr
Ga atom loss at this pressure = 0.40 /nm^2/s
effect of this loss on R = +13 %
assumed loss of active O = 10 %
its effect on R = -20 %
rough linear expansion = 7e-06 /K
volume contraction to 300 K = 1.4 %
kT = 0.0838 eV, assumed attempt rate = 1e+13 /s
largest Ga2O desorption barrier = 2.53 eV
all good
```
